# Debugging a numerical check: Does the dry Deal-Grove offset prove a thick starting oxide?

```python
"""Dry Deal-Grove offset: apparent starting oxide versus fast initial growth.

Result under test: the law x^2 + A x = B (t + tau), valid for thick oxide, has
  tau = (x0^2 + A x0)/B + integral_{x0}^{inf} E/(R (R + E)) dx,
so a large tau can arise with almost no real starting oxide x0.
x: oxide thickness (nm); t: time (min); R = B/(A + 2x): Deal-Grove rate;
E = C exp(-x/L): empirical extra rate in thin oxide, with strength C, range L.
The apparent thickness is the positive root of x^2 + A x = B tau.
A, B and tau are rough values for (111) silicon in dry O2, 1 atm, 1000 C.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

A = 170.0            # nm
B = 200.0            # nm^2/min
TAU = 22.0           # min
NATIVE = 1.0         # nm
RANGE = 10.0         # nm
TEMPERATURE = constants.zero_Celsius + 1000.0
k_lin = B / A        # nm/min, thin-oxide Deal-Grove rate


def apparent(tau, a=A, b=B):
    """Thickness that the Deal-Grove law assigns to an offset tau."""
    return (-a + np.sqrt(a * a + 4 * b * tau)) / 2


def offset_formula(start, strength, length):
    """Late offset from the real oxide plus the time saved by fast growth."""
    def saved(x):
        normal = B / (A + 2 * x)
        extra = strength * np.exp(-x / length)
        return extra / (normal * (normal + extra))
    integral = quad(saved, start, start + 50 * length,
                    epsabs=1e-10, epsrel=1e-10, limit=300)[0]
    return (start**2 + A * start) / B + integral


def grow(start, strength, length, times):
    """Thickness history by direct time stepping of the growth rate."""
    def rate(t, x):
        return B / (A + 2 * x) + strength * np.exp(-x / length)
    run = solve_ivp(rate, (times[0], times[-1]), [start], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-10)
    assert run.success
    return run.y[0]


def offset_from_growth(start, strength, length):
    """Offset read from a simulated thick oxide."""
    end = 2000.0
    x = grow(start, strength, length, np.array([0.0, end]))[-1]
    return (x * x + A * x) / B - end


def matched_strength(length):
    """Extra-rate strength that reproduces TAU with the native oxide."""
    return brentq(lambda c: offset_formula(NATIVE, c, length) - TAU,
                  1e-4 * k_lin, 1e4 * k_lin, xtol=1e-11)


# Apparent thickness, and the integrated law against time stepping
x_app = apparent(TAU)
sample_times = np.array([0.0, 1.0, 5.0, 10.0, 30.0, 60.0, 240.0])
real_start = grow(x_app, 0.0, RANGE, sample_times)
assert np.allclose(real_start, apparent(sample_times + TAU), atol=1e-5)

# Steady diffusion and surface reaction solved on a grid
oxide_density = 2.2e6                                  # g/m^3, rough
molar_mass = 60.08                                     # g/mol, SiO2
n_oxide = oxide_density / molar_mass * constants.N_A * 1e-27   # nm^-3
solubility = 5e16 * 1e-21                              # nm^-3, rough
diffusivity = B * n_oxide / (2 * solubility)           # nm^2/min
reaction = 2 * diffusivity / A                         # nm/min
nodes = 41
step = x_app / (nodes - 1)
matrix = np.zeros((nodes, nodes))
source = np.zeros(nodes)
matrix[0, 0], source[0] = 1.0, solubility
for i in range(1, nodes - 1):
    matrix[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
matrix[-1, -2] = 1.0
matrix[-1, -1] = -1.0 - reaction * step / diffusivity
profile = np.linalg.solve(matrix, source)
flux_rate = reaction * profile[-1] / n_oxide
assert abs(flux_rate / (B / (A + 2 * x_app)) - 1) < 1e-8

# Fast growth matched to tau, then checked by time stepping
strength = matched_strength(RANGE)
tau_grown = offset_from_growth(NATIVE, strength, RANGE)
assert abs(tau_grown - TAU) < 1e-4
tau_native = offset_from_growth(NATIVE, 0.0, RANGE)
assert abs(apparent(tau_native) - NATIVE) < 1e-4
tau_bare = offset_from_growth(0.0, strength, RANGE)
assert abs(tau_bare - offset_formula(0.0, strength, RANGE)) < 1e-4
assert tau_bare > 0.95 * TAU

# Logarithmic estimate: exact when the normal rate is constant
x_log = NATIVE + RANGE * np.log(
    1 + strength / k_lin * np.exp(-NATIVE / RANGE))
linear_run = solve_ivp(
    lambda t, x: k_lin + strength * np.exp(-x / RANGE), (0.0, 400.0),
    [NATIVE], method="DOP853", rtol=1e-10, atol=1e-10)
assert abs(linear_run.y[0, -1] - k_lin * 400.0 - x_log) < 1e-4
assert abs(x_log / x_app - 1) < 0.15

# Two histories: different early, equal late
fast_start = grow(NATIVE, strength, RANGE, sample_times)
gap = real_start - fast_start
assert gap[1] > 5.0 and abs(gap[-1]) < 0.01

# Blind three-parameter fits to growth from a bare surface
fit_times = np.linspace(0.0, 750.0, 3001)
bare_curve = grow(0.0, strength, RANGE, fit_times)


def blind_fit(low, high):
    chosen = (bare_curve >= low) & (bare_curve <= high)
    u = bare_curve[chosen] / 100.0
    design = np.column_stack([np.ones_like(u), u, u * u])
    c0, c1, c2 = np.linalg.lstsq(design, fit_times[chosen], rcond=None)[0]
    b_fit = 1e4 / c2
    a_fit = 100.0 * c1 / c2
    return a_fit, b_fit, -c0, apparent(-c0, a_fit, b_fit)


thick_fit = blind_fit(100.0, 300.0)
wide_fit = blind_fit(30.0, 150.0)
assert abs(thick_fit[3] - apparent(tau_bare)) < 0.1
assert wide_fit[3] > 5 * NATIVE

# Other ranges, and a moderate enhancement
other = {length: matched_strength(length) for length in (7.0, 15.0)}
for length, value in other.items():
    assert abs(offset_from_growth(NATIVE, value, length) - TAU) < 1e-4
tau_moderate = offset_from_growth(NATIVE, 3 * k_lin, 7.0)
x_moderate = apparent(tau_moderate)

# Sizes of neglected effects
transient = x_app**2 / diffusivity
assert transient < 1e-3 * TAU
kb_ev = constants.k / constants.e
inverse_shift = (1 / TEMPERATURE - 1 / (TEMPERATURE + 10.0)) / kb_ev
energy_linear, energy_parabolic = 2.0, 1.2             # eV, rough
linear_factor = np.exp(energy_linear * inverse_shift)
parabolic_factor = np.exp(energy_parabolic * inverse_shift)
b_hot = B * parabolic_factor
a_hot = b_hot / (k_lin * linear_factor)
x_hot = apparent(TAU, a_hot, b_hot)
stress, activation_volume = 0.3e9, 0.010e-27           # Pa, m^3, rough
stress_factor = np.exp(-stress * activation_volume
                       / (constants.k * TEMPERATURE))
datum_x = 100.0
datum_t = (datum_x**2 + A * datum_x) / B - TAU
refits = []
for factor in (0.9, 1.1):
    tau_new = (datum_x**2 + factor * A * datum_x) / B - datum_t
    refits.append((factor, tau_new, apparent(tau_new, factor * A)))

print(f"temperature: {TEMPERATURE:.2f} K")
print(f"input A: {A:.0f} nm; B: {B:.0f} nm^2/min; tau: {TAU:.0f} min")
print(f"Deal-Grove thin-oxide rate k = B/A: {k_lin:.3f} nm/min")
print(f"B tau: {B * TAU:.0f} nm^2")
print(f"apparent thickness: {x_app:.2f} nm = {10 * x_app:.0f} angstrom")
print(f"assumed native oxide: {NATIVE:.1f} nm; range L: {RANGE:.0f} nm")
print(f"offset from native oxide alone: {tau_native:.3f} min")
print(f"time saved by fast growth: {tau_grown - tau_native:.3f} min")
print(f"matched C: {strength:.2f} nm/min; C/k: {strength / k_lin:.2f}")
print(f"offset with native oxide and fast growth: {tau_grown:.3f} min")
print(f"offset with bare surface and fast growth: {tau_bare:.3f} min")
print(f"apparent thickness, bare surface: {apparent(tau_bare):.2f} nm")
print(f"logarithmic estimate of apparent thickness: {x_log:.2f} nm")
for length, value in other.items():
    print(f"L = {length:.0f} nm needs C = {value:.2f} nm/min,"
          f" C/k = {value / k_lin:.2f}")
print(f"C = 3k, L = 7 nm: offset {tau_moderate:.2f} min,"
      f" apparent {x_moderate:.2f} nm")
print("thickness: real thick start | native oxide with fast growth")
for t, thick, fast in zip(sample_times, real_start, fast_start):
    print(f"  t = {t:.0f} min: {thick:.2f} nm | {fast:.2f} nm")
for name, fit in (("100-300 nm", thick_fit), ("30-150 nm", wide_fit)):
    print(f"blind fit, bare surface, window {name}:")
    print(f"  A {fit[0]:.1f} nm; B {fit[1]:.1f} nm^2/min")
    print(f"  tau {fit[2]:.2f} min; apparent {fit[3]:.2f} nm")
print(f"assumed O2 solubility: {solubility:.1e} nm^-3")
print(f"oxide formula units: {n_oxide:.1f} nm^-3")
print(f"implied O2 diffusivity: {diffusivity:.2e} nm^2/min")
print(f"diffusion transient at apparent thickness: {transient:.1e} min")
print(f"assumed activation energies, B/A: {energy_linear:.1f} eV;"
      f" B: {energy_parabolic:.1f} eV")
print(f"10 K hotter: B/A times {linear_factor:.3f},"
      f" B times {parabolic_factor:.3f}")
print(f"10 K hotter, same tau: apparent {x_hot:.2f} nm")
print(f"assumed stress: {stress / 1e9:.1f} GPa; activation volume:"
      f" {activation_volume * 1e27:.3f} nm^3")
print(f"stress factor on reaction rate: {stress_factor:.3f}")
print(f"fixed datum: {datum_x:.0f} nm at {datum_t:.1f} min")
for factor, tau_new, x_new in refits:
    print(f"  A times {factor:.1f}: tau {tau_new:.2f} min,"
          f" apparent {x_new:.2f} nm")
print("done: every assertion held")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 107, in <module>
    assert abs(x_log / x_app - 1) < 0.15
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The failed check asked the simple logarithmic estimate to lie within 15 percent of the apparent thickness. That estimate holds the normal rate at its thin-oxide value B/A, but the rate falls as the oxide thickens, so fast growth saves more time than the estimate counts; the fault is in the approximation, not in the growth law. The program now adds the first correction in 1/A, and the unchanged 15 percent limit applies to this corrected estimate. The simple estimate no longer has to meet that limit in the worked example: its shortfall is printed, and new checks require it to be low, to improve about tenfold when all thin-oxide lengths shrink tenfold, and to be repaired by the correction.

The change:

```diff
@@ -37,4 +37,18 @@
                     epsabs=1e-10, epsrel=1e-10, limit=300)[0]
     return (start**2 + A * start) / B + integral
+
+
+def thin_estimates(start, strength, length):
+    """Logarithmic estimate, and the same with its first 1/A correction."""
+    plain = start + length * np.log(
+        1 + strength / k_lin * np.exp(-start / length))
+
+    def weight(x):
+        extra = strength * np.exp(-x / length)
+        fraction = extra / (k_lin + extra)
+        return x * fraction * (2 - fraction)
+    integral = quad(weight, start, start + 50 * length,
+                    epsabs=1e-12, epsrel=1e-10, limit=300)[0]
+    return plain, plain + (start**2 - plain**2 + 2 * integral) / A
 
 
@@ -99,11 +113,22 @@
 
 # Logarithmic estimate: exact when the normal rate is constant
-x_log = NATIVE + RANGE * np.log(
-    1 + strength / k_lin * np.exp(-NATIVE / RANGE))
+x_log, x_corrected = thin_estimates(NATIVE, strength, RANGE)
 linear_run = solve_ivp(
     lambda t, x: k_lin + strength * np.exp(-x / RANGE), (0.0, 400.0),
     [NATIVE], method="DOP853", rtol=1e-10, atol=1e-10)
 assert abs(linear_run.y[0, -1] - k_lin * 400.0 - x_log) < 1e-4
-assert abs(x_log / x_app - 1) < 0.15
+assert x_log < x_app
+assert abs(x_corrected / x_app - 1) < 0.15
+
+# Its error is first order in L/A, and the correction removes that order
+plain_errors, corrected_errors = [], []
+for scale in (0.1, 0.01):
+    small = (NATIVE * scale, strength, RANGE * scale)
+    full = apparent(offset_formula(*small))
+    plain, corrected = thin_estimates(*small)
+    plain_errors.append(1 - plain / full)
+    corrected_errors.append(1 - corrected / full)
+assert 9.0 < plain_errors[0] / plain_errors[1] < 11.0
+assert abs(corrected_errors[1]) < 0.05 * plain_errors[1]
 
 # Two histories: different early, equal late
@@ -173,4 +198,6 @@
 print(f"apparent thickness, bare surface: {apparent(tau_bare):.2f} nm")
 print(f"logarithmic estimate of apparent thickness: {x_log:.2f} nm")
+print(f"its shortfall: {100 * (1 - x_log / x_app):.1f} percent")
+print(f"estimate with first 1/A correction: {x_corrected:.2f} nm")
 for length, value in other.items():
     print(f"L = {length:.0f} nm needs C = {value:.2f} nm/min,"
```

After the repair:

```
temperature: 1273.15 K
input A: 170 nm; B: 200 nm^2/min; tau: 22 min
Deal-Grove thin-oxide rate k = B/A: 1.176 nm/min
B tau: 4400 nm^2
apparent thickness: 22.82 nm = 228 angstrom
assumed native oxide: 1.0 nm; range L: 10 nm
offset from native oxide alone: 0.855 min
time saved by fast growth: 21.145 min
matched C: 6.88 nm/min; C/k: 5.85
offset with native oxide and fast growth: 22.000 min
offset with bare surface and fast growth: 21.870 min
apparent thickness, bare surface: 22.70 nm
logarithmic estimate of apparent thickness: 19.39 nm
its shortfall: 15.0 percent
estimate with first 1/A correction: 23.02 nm
L = 7 nm needs C = 20.71 nm/min, C/k = 17.60
L = 15 nm needs C = 2.54 nm/min, C/k = 2.16
C = 3k, L = 7 nm: offset 10.23 min, apparent 11.29 nm
thickness: real thick start | native oxide with fast growth
  t = 0 min: 22.82 nm | 1.00 nm
  t = 1 min: 23.74 nm | 6.75 nm
  t = 5 min: 27.36 nm | 18.46 nm
  t = 10 min: 31.73 nm | 26.69 nm
  t = 30 min: 47.76 nm | 46.82 nm
  t = 60 min: 68.70 nm | 68.58 nm
  t = 240 min: 159.18 nm | 159.18 nm
blind fit, bare surface, window 100-300 nm:
  A 170.0 nm; B 200.0 nm^2/min
  tau 21.86 min; apparent 22.69 nm
blind fit, bare surface, window 30-150 nm:
  A 138.4 nm; B 183.9 nm^2/min
  tau 16.73 min; apparent 19.48 nm
assumed O2 solubility: 5.0e-05 nm^-3
oxide formula units: 22.1 nm^-3
implied O2 diffusivity: 4.41e+07 nm^2/min
diffusion transient at apparent thickness: 1.2e-05 min
assumed activation energies, B/A: 2.0 eV; B: 1.2 eV
10 K hotter: B/A times 1.153, B times 1.089
10 K hotter, same tau: apparent 25.72 nm
assumed stress: 0.3 GPa; activation volume: 0.010 nm^3
stress factor on reaction rate: 0.843
fixed datum: 100 nm at 113.0 min
  A times 0.9: tau 13.50 min, apparent 15.98 nm
  A times 1.1: tau 30.50 min, apparent 28.33 nm
done: every assertion held
```
